# Emission rate from three transient samples, and the best sample spacing: a program that tests the result

```python
"""Emission rate from three equally spaced samples of y(t) = B + A exp(-e t).
Result under test: e = ln[(y0-y1)/(y1-y2)]/tau, and for weak independent noise of
rms s per sample and short gates the relative rate error is (s/A') F(u), with u = e tau,
x = exp(-u), A' = |A| exp(-e t1), F = sqrt(2(1+x+x^2)) / (u x (1-x)).
F has a single minimum, which fixes the best spacing tau.
t1: start of first sample; gate: averaging time of a sample; S: two-sided
spectral density of white noise, so that s^2 = S/gate.
Example: capacitance transient of an n-type silicon MOS capacitor (SI inside).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import brentq, minimize_scalar
from scipy.special import airy

rng = np.random.default_rng(12345)
nodes, weights = np.polynomial.legendre.leggauss(24)
nodes, weights = (nodes + 1) / 2, weights / 2


def estimate_rate(y0, y1, y2, spacing):
    """Rate from three samples; nan where they do not describe a decay."""
    with np.errstate(divide="ignore", invalid="ignore"):
        ratio = (y0 - y1) / (y1 - y2)
        return np.where(ratio > 1, np.log(ratio) / spacing, np.nan)


def error_factor(u):
    x = np.exp(-u)
    return np.sqrt(2 * (1 + x + x * x)) / (u * x * (1 - x))


def wide_gate_factor(u):
    x = np.exp(-u)
    return np.sqrt(2 * (1 + x + x * x)) / (np.sqrt(u) * x * (1 - x)**2)


def left_side(u):
    q = np.exp(u)
    return (2 * q * q + q) / (2 * (q * q + q + 1))


def bound_error(rate, amp, start, spacing, gate, noise):
    """Relative rate error from the inverse Jacobian of the gated samples."""
    t = start + spacing * np.arange(3)[:, None] + gate * nodes[None, :]
    decay = np.exp(-rate * t)
    jac = np.column_stack([np.ones(3), decay @ weights,
                           -amp * (t * decay) @ weights])
    return noise * np.linalg.norm(np.linalg.inv(jac)[2]) / rate


# Exact recovery, both signs of amplitude, gates averaged by quadrature
for amp, base, rate, start, spacing, gate in [
        (2.0, -7.0, 0.8, 0.3, 1.1, 0.0), (-0.5, 3.0, 2.5, 0.1, 0.4, 0.4),
        (1.3, 10.0, 0.2, 2.0, 3.0, 1.0)]:
    y = [base + amp * np.exp(-rate * (start + k * spacing + gate * nodes))
         @ weights for k in range(3)]
    assert abs(estimate_rate(*y, spacing) / rate - 1) < 1e-10
assert np.isnan(estimate_rate(1.0, 2.0, 1.5, 1.0))

# Error formula against the inverse Jacobian, with late start and finite gate
for rate, start, spacing, gate in [(1.7, 0.4, 0.3, 0.1), (0.6, 1.0, 4.0, 2.0)]:
    g = (1 - np.exp(-rate * gate)) / (rate * gate)
    formula = 0.01 / (3 * g * np.exp(-rate * start)) * error_factor(rate * spacing)
    assert abs(bound_error(rate, 3.0, start, spacing, gate, 0.01) / formula - 1) < 1e-8
assert abs(bound_error(1, 1, 0, 0.01, 0, 1) * 0.01**2 / np.sqrt(6) - 1) < 0.02
assert abs(bound_error(1, 1, 0, 8.0, 0, 1) * 8 * np.exp(-8) / np.sqrt(2) - 1) < 0.01

# Optimum: stationary condition against direct minimisation of the bound
u_opt = brentq(lambda u: left_side(u) - 1 / u - 1 / np.expm1(u), 0.1, 10)
u_wide = brentq(lambda u: left_side(u) - 2 / np.expm1(u) - 0.5 / u, 0.1, 10)
narrow = lambda u: bound_error(1, 1, 0, u, 0, 1)
wide = lambda u: bound_error(1, 1, 0, u, u, 1 / np.sqrt(u))
for func, root, formula in [(narrow, u_opt, error_factor),
                            (wide, u_wide, wide_gate_factor)]:
    found = minimize_scalar(func, bounds=(0.2, 6), method="bounded",
                            options={"xatol": 1e-8})
    assert abs(found.x - root) < 1e-4
    assert abs(found.fun / formula(root) - 1) < 1e-8
    scan = np.diff([func(u) for u in np.linspace(0.05, 12, 400)])
    assert np.count_nonzero(np.diff(np.sign(scan))) == 1
f_min = error_factor(u_opt)
u_low = brentq(lambda u: error_factor(u) - 1.1 * f_min, 0.2, u_opt)
u_high = brentq(lambda u: error_factor(u) - 1.1 * f_min, u_opt, 6)

# Monte Carlo with the full nonlinear estimator: spread and bias
mc_noise = 0.01
x_opt = np.exp(-u_opt)
trial = [x_opt**k + mc_noise * rng.standard_normal(3_000_000) for k in range(3)]
mc_rate = estimate_rate(*trial, u_opt)
assert np.all(np.isfinite(mc_rate))
mc_spread, mc_bias = mc_rate.std(), mc_rate.mean() - 1
bias_formula = mc_noise**2 * (1 + x_opt) / (u_opt * x_opt**2 * (1 - x_opt))
# higher orders in the noise change the spread by about one per cent
assert abs(mc_spread / (mc_noise * f_min) - 1) < 0.025
# statistical error of the mean plus higher orders
assert abs(mc_bias / bias_formula - 1) < 0.09
del trial, mc_rate

# ---- Example: rough typical values for an n-type (100) silicon MOS capacitor
q, kB, hbar, m0 = const.e, const.k, const.hbar, const.m_e
temp, trap_depth, cross_section = 250.0, 0.45, 1e-19      # K, eV, m^2
donors, traps, bias_volt = 1e21, 1e19, 5.0                # m^-3, m^-3, V
area, oxide = 1e-6, 10e-9                                 # m^2, m
eps_si, eps_ox = 11.7 * const.epsilon_0, 3.9 * const.epsilon_0
m_long, m_trans, gap = 0.92 * m0, 0.19 * m0, 1.13         # kg, kg, eV
m_speed = 3 / (1 / m_long + 2 / m_trans)
m_dos = 6**(2 / 3) * (m_long * m_trans**2)**(1 / 3)
noise_single, gate, start, repeats = 1e-18 * 1e3, 1e-4, 5e-4, 100  # F, s, s
c_ox = eps_ox / oxide
kT = kB * temp


def speed(T):
    return np.sqrt(3 * kB * T / m_speed)


def band_density(T):
    return 2 * (m_dos * kB * T / (2 * np.pi * hbar**2))**1.5


def thermal_rate(T, depth):
    return cross_section * speed(T) * band_density(T) * np.exp(-depth * q / (kB * T))


def width(volt, density):
    a = eps_si / c_ox
    return -a + np.sqrt(a * a + 2 * eps_si * volt / (q * density))


rate = thermal_rate(temp, trap_depth)
w_dep = width(bias_volt, donors)
fermi_depth = kT / q * np.log(band_density(temp) / donors)
depth_grid = np.linspace(0, 1.15 * w_dep, 40001)
energy_grid = np.linspace(0, gap / 2, 4001)


def capacitance(t, edge=True, interface_density=0.0):
    """Depletion capacitance; edge adds the partly filled zone and recapture,
    for a sharp depletion edge that is kept fixed when recapture is computed."""
    if edge:
        bend = q * donors * np.maximum(w_dep - depth_grid, 0)**2 / (2 * eps_si)
        r = np.exp((trap_depth - fermi_depth - bend) * q / kT)
        filled = (r + np.exp(-rate * (1 + r) * t)) / (1 + r)
    else:
        filled = np.exp(-rate * t) * np.ones_like(depth_grid)
    held = interface_density * trapezoid(
        np.exp(-thermal_rate(temp, energy_grid) * t), energy_grid)
    drop = q * (donors - traps * filled) * (depth_grid / eps_si + 1 / c_ox)
    volt = cumulative_trapezoid(drop, depth_grid, initial=0)
    assert volt[-1] > bias_volt + q * held / c_ox
    w = np.interp(bias_volt + q * held / c_ox, volt, depth_grid)
    return area / (1 / c_ox + w / eps_si)


# Capacitance solver against the change of charge with voltage
density_mid = donors - traps * np.exp(-1)
dv = 1e-3
charge_slope = area * q * density_mid * (width(bias_volt + dv, density_mid)
                                        - width(bias_volt - dv, density_mid)) / (2 * dv)
assert abs(capacitance(1 / rate, edge=False) / charge_slope - 1) < 1e-6

c_final = capacitance(50 / rate)
amp = c_final - capacitance(0.0)
amp_uniform = capacitance(50 / rate, edge=False) - capacitance(0.0, edge=False)
gate_loss = (1 - np.exp(-rate * gate)) / (rate * gate)
amp_first = amp * np.exp(-rate * start) * gate_loss
tau_opt = u_opt / rate
noise_mean = noise_single / np.sqrt(repeats)
err_single = noise_single / amp_first * f_min
err_mean = noise_mean / amp_first * f_min
assert abs(bound_error(rate, amp, start, tau_opt, gate, noise_mean) / err_mean - 1) < 1e-7
tau_wide = u_wide / rate
spectral = noise_single**2 * gate
err_wide = (np.sqrt(spectral * rate / repeats) / (amp * np.exp(-rate * start))
            * wide_gate_factor(u_wide))
check = bound_error(rate, amp, start, tau_wide, tau_wide,
                    np.sqrt(spectral / tau_wide / repeats))
assert abs(check / err_wide - 1) < 1e-7 and err_wide < err_mean


# Two-pass algorithm: guessed spacing, then spacing set from the first estimate
def measure(spacing, count):
    y = []
    for k in range(3):
        signal = c_final - amp * gate_loss * np.exp(-rate * (start + k * spacing))
        y.append(signal + noise_mean * rng.standard_normal(count))
    return estimate_rate(*y, spacing)


tau_guess = 1e-3
first = measure(tau_guess, 40000)
second = measure(u_opt / first, 40000)
assert np.all(np.isfinite(first)) and np.all(np.isfinite(second))
rms_first = np.sqrt(np.mean((first / rate - 1)**2))
rms_second = np.sqrt(np.mean((second / rate - 1)**2))
assert abs(rms_second / err_mean - 1) < 0.03


# Neglected effects: noise-free samples of fuller models, same estimator
def shift(**options):
    y = [capacitance(start + k * tau_opt, **options) for k in range(3)]
    return float(estimate_rate(*y, tau_opt)) / rate - 1


shift_nonlinear = shift(edge=False)
shift_edge = shift()
shift_good = shift(interface_density=1e14)
shift_bad = shift(interface_density=1e16)
assert abs(shift_nonlinear) < 0.01 and abs(shift_edge) < 0.1
assert abs(shift_bad - shift_edge) > 5 * abs(shift_good - shift_edge)
shift_temp = thermal_rate(temp + 0.1, trap_depth) / rate - 1
field_si = q * donors * w_dep / eps_si
field_ox = field_si * eps_si / eps_ox
boost = {}
for name, mass in [("light", m_trans), ("heavy", m_long)]:
    boost[name] = np.exp((hbar * q * field_si)**2 / (24 * mass * kT**3))
    b = ((hbar * q * field_si)**2 / (2 * mass))**(1 / 3) / kT
    local = quad(lambda s: airy(-s)[0]**2 * np.exp(-b * s), -15, 45 / b,
                 limit=1000)[0]
    assert abs(local * 2 * np.sqrt(np.pi * b) / boost[name] - 1) < 1e-5
boost_mean = (4 * boost["light"] + 2 * boost["heavy"]) / 6
hole_ratio = thermal_rate(temp, gap - trap_depth) / rate
fill_time = 1 / (cross_section * speed(temp) * donors)
# rough breakdown fields: 0.3 MV/cm in silicon, 10 MV/cm in the oxide
assert field_si < 0.3e8 and field_ox < 10e8

print(f"best u = e*tau, narrow gates: {u_opt:.5f}")
print(f"smallest error factor F: {f_min:.4f}")
print(f"x = exp(-u) at best u: {x_opt:.4f}")
print(f"F at half / double best u: {error_factor(u_opt/2):.3f} / {error_factor(2*u_opt):.3f}")
print(f"u range with F within 10% of minimum: {u_low:.3f} to {u_high:.3f}")
print(f"best u, gates filling the spacing: {u_wide:.5f}")
print(f"wide-gate error factor at its minimum: {wide_gate_factor(u_wide):.4f}")
print(f"Monte Carlo noise/amplitude: {mc_noise:.3f}")
print(f"spread, Monte Carlo / formula: {100*mc_spread:.3f} / {100*mc_noise*f_min:.3f} %")
print(f"bias, Monte Carlo / formula: {100*mc_bias:.3f} / {100*bias_formula:.3f} %")
print(f"temperature: {temp:.0f} K, trap depth: {trap_depth:.2f} eV")
print(f"capture cross section: {cross_section*1e4:.1e} cm2")
print(f"donors: {donors*1e-6:.1e} cm-3, traps: {traps*1e-6:.1e} cm-3")
print(f"area: {area*1e4:.3f} cm2, oxide: {oxide*1e9:.0f} nm, depleting bias: {bias_volt:.1f} V")
print(f"masses long / trans: {m_long/m0:.2f} / {m_trans/m0:.2f} m0, gap: {gap:.2f} eV")
print(f"masses speed / density of states: {m_speed/m0:.4f} / {m_dos/m0:.4f} m0")
print(f"rms thermal speed: {speed(temp)*100:.3e} cm/s")
print(f"conduction band density: {band_density(temp)*1e-6:.3e} cm-3")
print(f"true emission rate: {rate:.2f} s-1, time constant: {1e3/rate:.3f} ms")
print(f"depletion width: {w_dep*1e6:.3f} um")
print(f"final capacitance: {c_final*1e12:.3f} pF")
print(f"transient amplitude: {amp*1e15:.2f} fF (no edge zone: {amp_uniform*1e15:.2f} fF)")
print(f"first sample start: {start*1e3:.2f} ms, gate: {gate*1e3:.2f} ms")
print(f"gate attenuation g: {gate_loss:.4f}")
print(f"amplitude in first sample, if single exponential: {amp_first*1e15:.2f} fF")
print(f"noise per sample, one transient: {noise_single*1e15:.2f} fF")
print(f"best spacing, narrow gates: {tau_opt*1e3:.3f} ms")
print(f"rate error, one transient: {100*err_single:.2f} %")
print(f"rate error, {repeats} transients: {100*err_mean:.3f} % = {err_mean*rate:.2f} s-1")
print(f"best spacing, wide gates: {tau_wide*1e3:.3f} ms")
print(f"rate error, wide gates, {repeats} transients: {100*err_wide:.4f} %")
print(f"two-pass run, guessed spacing: {tau_guess*1e3:.2f} ms")
print(f"first estimate: {first[0]:.2f} s-1, new spacing: {1e3*u_opt/first[0]:.3f} ms")
print(f"second estimate: {second[0]:.2f} s-1")
print(f"rms error of first / second pass: {100*rms_first:.3f} / {100*rms_second:.3f} %")
print(f"rate shift, capacitance nonlinearity with no edge zone: {100*shift_nonlinear:+.3f} %")
print(f"rate shift, nonlinearity and edge zone together: {100*shift_edge:+.3f} %")
print(f"same plus interface traps 1e10 cm-2 eV-1: {100*shift_good:+.3f} %")
print(f"same plus interface traps 1e12 cm-2 eV-1: {100*shift_bad:+.3f} %")
print(f"rate shift for +0.1 K: {100*shift_temp:+.3f} %")
print(f"peak field silicon / oxide: {field_si*1e-8:.4f} / {field_ox*1e-8:.4f} MV/cm")
print(f"tunnelling boost at peak field, light valleys: {100*(boost['light']-1):.3f} %")
print(f"tunnelling boost at peak field, heavy valleys: {100*(boost['heavy']-1):.3f} %")
print(f"tunnelling boost at peak field, valley mean: {100*(boost_mean-1):.3f} %")
print(f"hole / electron emission, equal prefactors: {hole_ratio:.2e}")
print(f"trap filling time constant in accumulation, upper limit: {fill_time*1e9:.1f} ns")
print(f"donor density / band density: {donors/band_density(temp):.2e}")
print("all tests passed")
```

It prints:

```
best u = e*tau, narrow gates: 1.59041
smallest error factor F: 6.1146
x = exp(-u) at best u: 0.2038
F at half / double best u: 9.239 / 11.403
u range with F within 10% of minimum: 1.161 to 2.120
best u, gates filling the spacing: 1.53226
wide-gate error factor at its minimum: 9.6688
Monte Carlo noise/amplitude: 0.010
spread, Monte Carlo / formula: 6.172 / 6.115 %
bias, Monte Carlo / formula: 0.234 / 0.229 %
temperature: 250 K, trap depth: 0.45 eV
capture cross section: 1.0e-15 cm2
donors: 1.0e+15 cm-3, traps: 1.0e+13 cm-3
area: 0.010 cm2, oxide: 10 nm, depleting bias: 5.0 V
masses long / trans: 0.92 / 0.19 m0, gap: 1.13 eV
masses speed / density of states: 0.2583 / 1.0614 m0
rms thermal speed: 2.098e+07 cm/s
conduction band density: 2.087e+19 cm-3
true emission rate: 371.32 s-1, time constant: 2.693 ms
depletion width: 2.513 um
final capacitance: 40.658 pF
transient amplitude: 125.08 fF (no edge zone: 204.17 fF)
first sample start: 0.50 ms, gate: 0.10 ms
gate attenuation g: 0.9817
amplitude in first sample, if single exponential: 101.98 fF
noise per sample, one transient: 1.00 fF
best spacing, narrow gates: 4.283 ms
rate error, one transient: 6.00 %
rate error, 100 transients: 0.600 % = 2.23 s-1
best spacing, wide gates: 4.127 ms
rate error, wide gates, 100 transients: 0.1793 %
two-pass run, guessed spacing: 1.00 ms
first estimate: 359.83 s-1, new spacing: 4.420 ms
second estimate: 368.76 s-1
rms error of first / second pass: 2.585 / 0.598 %
rate shift, capacitance nonlinearity with no edge zone: +0.126 %
rate shift, nonlinearity and edge zone together: +1.767 %
same plus interface traps 1e10 cm-2 eV-1: +1.473 %
same plus interface traps 1e12 cm-2 eV-1: -11.114 %
rate shift for +0.1 K: +0.919 %
peak field silicon / oxide: 0.0389 / 0.1166 MV/cm
tunnelling boost at peak field, light valleys: 2.557 %
tunnelling boost at peak field, heavy valleys: 0.523 %
tunnelling boost at peak field, valley mean: 1.879 %
hole / electron emission, equal prefactors: 2.31e-05
trap filling time constant in accumulation, upper limit: 47.7 ns
donor density / band density: 4.79e-05
all tests passed
```
